Piezoelectric acoustic-phonon mobility in a III-V conduction band

**The problem.** In a zincblende III-V crystal an acoustic wave produces an electric polarization, and the field of that polarization scatters electrons. Find how the mobility set by this process alone depends on temperature.

The electrons occupy one isotropic parabolic band, E = ħ²k²/(2m), in three dimensions. They are nondegenerate and too dilute to screen the field. Phonons are in equipartition, ħω ≪ k_BT, and their energy is neglected in the electron's energy balance. The mass m, permittivity ε, piezoelectric constant e14, density ρ and elastic moduli do not change with T. The electron charge is −e, and SI units are used because the result is an engineering mobility.

**(a) Find the electrostatic potential that accompanies the lattice wave u = a cos(q·r).**

*Solution.* In zincblende symmetry shear strain produces polarization:

P_x = e14(∂_y u_z + ∂_z u_y), and cyclically for P_y, P_z.

In the divergence each mixed derivative occurs twice:

div P = 2e14(∂_x∂_y u_z + ∂_y∂_z u_x + ∂_z∂_x u_y).

Two derivatives of the cosine give −q_i q_j cos(q·r). With n = q/q and

w = 2(n_y n_z, n_z n_x, n_x n_y),

this is div P = −e14 q² (w·a) cos(q·r). Without free charge, div(−ε∇φ + P) = 0. For a wave −ε∇²φ = εq²φ, so

φ = (e14/ε)(w·a) cos(q·r).

The potential depends on the direction of q but not on its length: strain is proportional to q, and integrating the field to a potential removes that factor. The deformation potential, by contrast, follows div u = −(q·a) sin(q·r). It grows with q and is a quarter period out of phase. The two matrix elements therefore differ by a factor i, and their squares add without a cross term.

**(b) Find the scattering probability in equipartition, and average the coupling over directions.**

*Solution.* The displacement operator of a mode in volume V has amplitude √(ħ/(2ρVω)). An electron gains ħq by absorbing a phonon q, with weight N, or by emitting a phonon −q, with weight N + 1. The potential energy is −eφ, so branch λ contributes

|M_λ|² = (e e14/ε)² (w·a_λ)² ħ(2N + 1)/(2ρVω),

where a_λ is now a unit polarization vector. For ħω ≪ k_BT, 2N + 1 ≈ 2k_BT/(ħω). With ω = v_λ q and c_λ = ρv_λ²,

ħ(2N + 1)/(2ρVω) ≈ k_BT/(ρVω²) = k_BT/(V c_λ q²).

The branches add through

S(n) = Σ_λ (w·a_λ)²/c_λ.

For isotropic elasticity, c_l and c_t are constants and two sphere averages suffice. Take three independent Gaussian variables x, y, z of unit variance. Their radius is independent of their direction, and ⟨r⁴⟩ = 3·5, ⟨r⁶⟩ = 3·5·7. Hence

1 = ⟨x²y²⟩ = 15⟨n_x²n_y²⟩,
1 = ⟨x²y²z²⟩ = 105⟨n_x²n_y²n_z²⟩.

The longitudinal wave has a = n and w·n = 6n_x n_y n_z, so its average is 36/105 = 12/35. The two transverse waves share the rest of |w|²:

⟨|w|²⟩ − 12/35 = 4·3/15 − 12/35 = 28/35 − 12/35 = 16/35.

The mean S̄ of S and the dimensionless coupling K² are therefore

S̄ = 12/(35c_l) + 16/(35c_t), K² = e14² S̄/ε.

Replacing S by S̄, which part (e) examines, gives the transition rate

W(k→k′) = (2π/ħ) [e²K²k_BT/(εVq²)] δ(E′ − E).

**(c) Find the momentum relaxation time. Does the total scattering rate exist?**

*Solution.* In an elastic collision |k′| = |k|, and with scattering angle θ

q² = 2k²(1 − cosθ).

A distribution disturbed in proportion to the component of k along the field relaxes at the rate weighted by 1 − cosθ, the mean fraction of forward momentum lost. Spin is conserved, so the sum over final states is

Σ_k′ δ(E′ − E) → [V m k/(8π³ħ²)] ∫dΩ′.

The weight cancels the singular denominator, (1 − cosθ)/q² = 1/(2k²), and the angular integral is 4π/(2k²) = 2π/k². Thus

1/τ = (2π/ħ)(e²K²k_BT/ε)[mk/(8π³ħ²)](2π/k²)
 = e²K² m k_BT/(2πεħ³k).

So τ ∝ E^{1/2}/T: faster electrons are deflected less.

Without the weight, the integral needs a cutoff q > q_c. Since d(q²) = −2k² d(cosθ),

∫dΩ′/q² = (2π/2k²) ∫ d(q²)/q² = (2π/k²) ln(2k/q_c).

The ratio of total to momentum rate is ln(2k/q_c): 3.0 for q_c = 0.1k and 5.3 for q_c = 0.01k. The unscreened total rate diverges, but the added collisions have vanishing deflection and leave the mobility finite.

**(d) Find the mobility and its temperature exponent.**

*Solution.* In a field F along z the force is −eF. The stationary linearized Boltzmann equation is −eF v_z ∂f₀/∂E = −f₁/τ. With f₀ ∝ exp(−E/k_BT),

f₁ = −eFτ v_z f₀/(k_BT).

The drift velocity is the average of v_z over f₁. Using v_z² → 2E/(3m) and the density of states ∝ E^{1/2},

μ = [2e/(3mk_BT)] ∫τE^{3/2}e^{−E/k_BT}dE / ∫E^{1/2}e^{−E/k_BT}dE.

Integration by parts gives ∫E^{1/2}e^{−E/k_BT}dE = [2/(3k_BT)]∫E^{3/2}e^{−E/k_BT}dE, so

μ = e⟨τ⟩/m, ⟨τ⟩ = ∫τE^{3/2}e^{−E/k_BT}dE / ∫E^{3/2}e^{−E/k_BT}dE.

Since k = √(2mE)/ħ, the required average is

⟨E^{1/2}⟩ = (k_BT)^{1/2} Γ(3)/Γ(5/2) = (k_BT)^{1/2} · 8/(3√π).

Inserting τ from part (c),

μ = (e/m) · [2πεħ²/(e²K²mk_BT)] · √(2m) · (k_BT)^{1/2} · 8/(3√π).

The numerical factors combine as 2π·√2·8/(3√π) = 16√(2π)/3:

μ = 16√(2π) ħ²ε / [3eK² m^{3/2}(k_BT)^{1/2}] ∝ T^{−1/2}.

The phonon population supplies T⁻¹, and the growth of τ with electron speed returns T^{1/2}.

The deformation potential is a useful second case. Its squared matrix element has an extra factor q², which cancels the 1/q² of equipartition. The rate is then proportional to T times the density of states, so τ ∝ T⁻¹E^{−1/2} and μ ∝ T^{−3/2}. The same phonon population gives a different exponent because fast electrons are now scattered more.

**(e) The true coupling S(n) depends on direction. Does this alter the exponent or the prefactor?**

*Solution.* Write f = f₀(1 + Φ). Because q = k|k̂′ − k̂|, the collision operator for any S(n) has the form

LΦ = B(T/k) AΦ,
AΦ = ∫dΩ′ S(n)[Φ(k̂) − Φ(k̂′)]/|k̂′ − k̂|²,

where B contains only constants, and A acts on angles and contains neither T nor k. The Boltzmann equation LΦ = −eFv_z/(k_BT), with v_z = ħk k̂_z/m, is solved by

Φ = −[eFħk²/(mBk_BT²)] χ(k̂), Aχ = k̂_z.

The drift velocity ⟨v_zΦ⟩ is proportional to ⟨k³⟩/T² ∝ T^{3/2}/T² = T^{−1/2}. Within the stated assumptions anisotropy therefore leaves the exponent unchanged.

The prefactor contains the angular average ⟨k̂_z χ⟩ = ⟨k̂_z A⁻¹k̂_z⟩. The operator A is symmetric and non-negative, so the Cauchy–Schwarz inequality gives

⟨k̂_z A⁻¹k̂_z⟩ ≥ ⟨k̂_z²⟩²/⟨k̂_z A k̂_z⟩.

In symmetric form the denominator is half the integral of S(n)(k̂′_z − k̂_z)²/|k̂′ − k̂|² = S(n)n_z² over dΩ′, averaged over k̂. At fixed θ, averaging over all orientations of the pair makes n uniform on the sphere, and cubic symmetry gives ⟨S n_z²⟩ = S̄/3. The bound therefore involves the mean coupling alone: the formula of part (d) is a lower bound on the mobility for the S̄ used. With four angular trial functions instead of one, the mobility rises by only 0.2 %, for isotropic and for cubic elasticity.

The value of S̄ matters more. In a cubic crystal the polarizations and moduli c_λ(n) are the eigenvectors and eigenvalues of the Christoffel matrix Γ(n), and S = wᵀΓ⁻¹w. Part (f) gives the resulting correction.

**(f) Evaluate the mobility for high-purity GaAs at 40 K.**

*Solution.* Rough typical parameters are m = 0.067 m_e, ε = 12.9ε₀, e14 = 0.16 C/m², and C11, C12, C44 = 119, 54, 60 GPa. Spherical averaging of the stiffness gives

c_l = (3C11 + 2C12 + 4C44)/5 = (357 + 108 + 240)/5 = 141 GPa,
c_t = (C11 − C12 + 3C44)/5 = (65 + 180)/5 = 49 GPa.

Then S̄ = 12/(35·141) + 16/(35·49) = 0.01176 GPa⁻¹, of which the longitudinal branch supplies 21 %. With e14²/ε = 0.2241 GPa,

K² = 0.2241 × 0.01176 = 2.64×10⁻³.

At 40 K, k_BT = 3.45 meV, and an electron of that energy has k = 0.0779 nm⁻¹. Part (c) gives τ = 28.7 ps for it. The thermal average is

⟨τ⟩ = 28.7 ps × 8/(3√π) = 28.7 ps × 1.505 = 43.2 ps,

and the mobility is

μ = e⟨τ⟩/m = (1.602×10⁻¹⁹ C)(43.2×10⁻¹² s)/(6.10×10⁻³² kg)
 ≈ 113 m²/Vs = 1.13×10⁶ cm²/Vs.

With cubic elasticity S̄ is 0.864 times the isotropic value, which raises the mobility by 16 %, to about 1.3×10⁶ cm²/Vs. One strongly coupled direction shows the sense of the change: for n along [110], w is a unit vector along z, and that shear wave has modulus C44 = 60 GPa rather than the average 49 GPa. The remaining numbers keep isotropic elasticity.

**(g) Where does the law fail, and would a real sample show it?**

*Solution.* Consider first the phonon energy. At q = 2k for an electron with E = k_BT, the ratio ħω/(k_BT) is 0.15 for longitudinal and 0.09 for transverse waves at 40 K. A variational solution of the Boltzmann equation with Bose occupation and true phonon energies, using the direction-averaged coupling of each branch, changes the mobility by only 0.04 % at 40 K. The change is 1.5 % at 1 K. Between 10 K and 2.5 K it grows by a factor of 4.1, close to the factor 4 of a correction quadratic in ħω/(k_BT) ∝ T^{−1/2}. Cooling therefore weakens the equipartition assumption.

Screening replaces the squared coupling by itself times [q²/(q² + q_s²)]², with q_s² = e²N_e/(εk_BT) for electron density N_e. Since the unscreened momentum integral is uniform in q², the momentum rate is multiplied by the average of this factor over 0 < q² < X, where X = 4k²:

1 − (2q_s²/X) ln(1 + X/q_s²) + q_s²/(X + q_s²).

For thermal electrons q_s²/X ∝ N_e/T², so screening also breaks the pure power law. At 40 K it raises the mobility by 0.3 % for N_e = 2×10¹³ cm⁻³, and by 7.5 % for 10¹⁵ cm⁻³.

At the lower density, N_e is about 10⁻³ of the effective density of states, so degeneracy is negligible. Nonparabolicity raises the mass by about 1.2 % at 3k_BT, the mean energy under the weight τE^{3/2}e^{−E/k_BT} ∝ E²e^{−E/k_BT}. The linear response also requires a weak field: the drift speed reaches the transverse sound speed at 0.27 V/cm. This is a rough marker for electron heating, not a computed threshold.

Other scattering changes the result far more. The following mobilities are in 10⁶ cm²/Vs. They hold N_e = 2×10¹³ cm⁻³ and 5×10¹³ cm⁻³ ionized impurities fixed, and use a deformation potential of 7 eV and an optical phonon energy of 36 meV.

T = 20 K: piezoelectric 1.60, deformation 8.79, impurities 0.55, all 0.36
T = 40 K: piezoelectric 1.13, deformation 3.11, impurities 1.30, all 0.43
T = 80 K: piezoelectric 0.80, deformation 1.10, impurities 3.15, all 0.22

The totals include screening of the piezoelectric coupling (the deformation potential is left unscreened) and polar-optical phonons. The latter are estimated from the absorption rate of a slow electron, which alone would give roughly 0.6 at 80 K and is negligible at 20 K. This is a rough value, because thermal electrons at 80 K are not slow on the scale of the phonon energy. Solving the Boltzmann equation with absorption, emission and in-scattering gives about 0.7 for this mechanism alone, so the total and the exponent at 80 K carry this uncertainty as well. Impurities are treated in the screened Born approximation. It requires ka ≫ 1, where a ≈ 10 nm is the donor Bohr radius, but for E = k_BT the product ka is only 0.56 at 20 K, 0.79 at 40 K and 1.12 at 80 K. The impurity mobilities, and the totals and exponents that contain them, are therefore estimates. Rates are added at each energy before averaging, so the total is not obtained by adding reciprocal mobilities.

The piezoelectric and deformation mobilities differ by a factor 3.108/1.135 = 2.74 at 40 K. Their ratio falls as 1/T, so the two would be equal near 110 K for the chosen deformation potential of 7 eV. This temperature scales as the inverse square of the deformation potential, whose quoted values for GaAs run from about 7 eV to above 13 eV; at 11.6 eV the two would already be equal at 40 K. By 110 K optical phonons have already lowered the total strongly.

The local exponent d ln μ/d ln T of the total is 0.55 at 20 K, −0.09 at 40 K and −2.25 at 80 K. With a deformation potential of 7 eV the piezoelectric process is the strongest single phonon mechanism at 20 and 40 K, yet the total does not follow T^{−1/2} at any of the three temperatures. At 40 K the added mechanisms lower the model mobility from 1.13×10⁶ to 0.43×10⁶ cm²/Vs.

The chosen impurity density belongs to very pure bulk GaAs, whose measured peak mobilities are roughly a few 10⁵ cm²/Vs. Real samples also lose free electrons to donors on cooling, which changes both the screening and the ionized-impurity density; that is not modelled here. A transistor channel usually departs further, because it has a much higher electron density, often confined to a thin layer. The T^{−1/2} law describes the piezoelectric part of the scattering in dilute bulk material, and finding it in data requires separating the other parts. The numerical output below lists the values used.

Computed values

```
INPUTS (rough typical GaAs)
mass 0.067 m_e; static, high-freq. eps 12.9, 10.9
e14 0.16 C/m2; density 5320 kg/m3
C11, C12, C44: 119, 54, 60 GPa
deformation potential 7.0 eV; gap 1.5 eV
optical phonon energy 36 meV
electrons 2.0e+13, impurities 5.0e+13 cm^-3
COUPLING
c_l, c_t: 141.0, 49.0 GPa
sound speeds l, t: 5148, 3035 m/s
mode averages l, t: 0.342857, 0.457143
longitudinal share of rate: 0.207
K2: 2.636e-03 (dimensionless)
PIEZOELECTRIC LIMIT AT 40 K
kB T: 3.447 meV
wave number at E = kB T: 0.0779 nm^-1
relaxation time at E = kB T: 28.73 ps
averaged relaxation time: 43.23 ps
mobility, formula: 1.1348e+06 cm2/Vs = 113.48 m2/Vs
mobility, quadrature: 1.1348e+06 cm2/Vs
d ln mu/d ln T, elastic quadrature: -0.500000
d ln mu/d ln T, inelastic solution: -0.500355
total/momentum rate, cutoff 0.1k, 0.01k: 2.996, 5.298
MOBILITIES in cm2/Vs: T/K, piezo, deform., impurity, optical, all
20  1.605e+06  8.791e+06  5.538e+05  3.954e+12  3.586e+05
40  1.135e+06  3.108e+06  1.301e+06  1.151e+08  4.280e+05
80  8.024e+05  1.099e+06  3.147e+06  6.180e+05  2.161e+05
d ln mu/d ln T of all mechanisms at 20, 40, 80 K: 0.55, -0.09, -2.25
NEGLECTED EFFECTS (40 K unless stated)
mean coupling, cubic/isotropic elasticity: 0.8642
mobility gain, full angular solution, isotropic: 1.00174
mobility gain, full angular solution, cubic: 1.00181
inelastic/formula mobility: 1.000354; at 1 K: 1.0154
growth of that deviation from 10 K to 2.5 K: 4.106
phonon energy/kB T at q = 2k, l, t: 0.153, 0.090
screening length: 351 nm
screened/unscreened mobility, n = 2e+13 cm^-3: 1.0027
screened/unscreened mobility, n = 1e+15 cm^-3: 1.0749
electron density/band density of states: 9.44e-04
mass rise by nonparabolicity at E = 3 kB T: 1.20 %
field where drift speed = v_t: 0.267 V/cm
```
